# Vacancy isotherm of praseodymium-doped ceria: power law and saturation plateau

A pellet of ceria in which one cerium ion in ten is replaced by praseodymium sits in a furnace, and the oxygen pressure around it is slowly lowered. Praseodymium changes from Pr⁴⁺ to Pr³⁺ much more readily than cerium changes from Ce⁴⁺ to Ce³⁺. Oxygen therefore leaves the crystal, each departing atom leaves two electrons behind, and these settle mainly on praseodymium. As long as only a small share of the praseodymium is reduced, the number of vacancies grows as a weak inverse power of the pressure. Later the praseodymium runs out of Pr⁴⁺ and the growth stalls. The question is what single curve connects these two behaviours, and under what conditions each of them appears.

## Setting and assumptions

The crystal is $\mathrm{Pr}_x\mathrm{Ce}_{1-x}\mathrm{O}_{2-\delta}$ with $0<x<1$. All concentrations are numbers per formula unit, so $\delta$ is the vacancy concentration. The symbol $p$ is the oxygen pressure divided by 1 bar. For M = Pr or Ce, the reduction reaction is

$$2\,\mathrm M^{4+}+\mathrm O_{\mathrm O}\rightleftharpoons 2\,\mathrm M^{3+}+\mathrm V_{\mathrm O}+\tfrac12\mathrm O_2 .$$

Relative to the perfect crystal, $\mathrm M^{3+}$ carries charge $-1$ and the vacancy carries $+2$. If $g_M$ is the standard reaction free energy without configurational entropy, then $K_M=e^{-g_M/k_BT}$.

The assumptions are these.

1. The crystal is in equilibrium with an ideal gas.
2. Electrons are localized on cations, at most one on each.
3. Defects are distributed at random and do not interact. Internal degeneracies of the ions and vibrational entropy are contained in $g_M$.
4. No other charged defects are present.

Define $r=[\mathrm{Pr}^{3+}]/[\mathrm{Pr}^{4+}]$ and $\kappa=\sqrt{K_{Ce}/K_{Pr}}$.

**Theorem.** Under these assumptions, for a large crystal:

(a) The isotherm is given, with $r$ running from 0 to $\infty$, by

$$2\delta=\frac{xr}{1+r}+\frac{(1-x)\kappa r}{1+\kappa r},\qquad p=\left[\frac{K_{Pr}(2-\delta)}{\delta r^2}\right]^2, \tag{1}$$

and each $p>0$ has one value of $\delta$.

(b) If cerium reduction is negligible and $\delta\ll x/2$, then $\delta\simeq(K_{Pr}x^2/2)^{1/3}p^{-1/6}$.

(c) If $K_{Ce}=0$, then $\delta\to x/2$ as $p\to0$. If $K_{Ce}>0$, this saturation is replaced by a plateau near $x/2$, which is well developed when $\kappa$ is much smaller than both $x/(1-x)$ and $(1-x)/x$, and is ended by cerium reduction.

## Lemma 1: the two mass-action laws

**Lemma 1.** In equilibrium, with $s=[\mathrm{Ce}^{3+}]/[\mathrm{Ce}^{4+}]$,

$$\frac{r^2\,\delta\,\sqrt p}{2-\delta}=K_{Pr},\qquad s=\kappa r. \tag{2}$$

*Proof.* Take $N$ formula units, with $2N$ oxygen sites, $xN$ praseodymium ions and $(1-x)N$ cerium ions. Let there be $n$ vacancies, $m$ electrons on Pr and $e$ electrons on Ce. Neutrality requires $m+e=2n$.

A vacancy whose two electrons both sit on M costs $g_M$, so each electron on M accounts for $g_M/2$. Releasing $n/2$ oxygen molecules into a gas at pressure $p$ adds $(n/2)k_BT\ln p$ to the standard value. The statistical weight is the number of arrangements times the Boltzmann factor:

$$W=\binom{2N}{n}\binom{xN}{m}\binom{(1-x)N}{e}K_{Pr}^{m/2}K_{Ce}^{e/2}p^{-n/2},\qquad e=2n-m .$$

For large numbers, Stirling's formula gives $\partial\ln\binom{M}{k}/\partial k=\ln[(M-k)/k]$. This derivative decreases with $k$, so $\ln W$ is concave and has one maximum. The derivative also diverges at both ends of the range, which keeps the maximum in the interior. For large $N$ the averages are the values at this maximum.

First vary $m$ at fixed $n$, which moves an electron from Ce to Pr and changes $e$ by $-1$:

$$\ln\frac{xN-m}{m}-\ln\frac{(1-x)N-e}{e}+\tfrac12\ln\frac{K_{Pr}}{K_{Ce}}=0 .$$

The first ratio is $1/r$ and the second is $1/s$. Hence $s/r=\sqrt{K_{Ce}/K_{Pr}}=\kappa$.

Next raise $n$ by one and $m$ by two, which leaves $e$ unchanged:

$$\ln\frac{2N-n}{n}+2\ln\frac1r+\ln K_{Pr}-\tfrac12\ln p=0 .$$

Since $n/N=\delta$, exponentiation gives $(2-\delta)K_{Pr}/(\delta r^2\sqrt p)=1$, which is the first law in (2). ∎

## Proof of part (a)

From the definition of $r$, $[\mathrm{Pr}^{3+}]=xr/(1+r)$. In the same way $[\mathrm{Ce}^{3+}]=(1-x)s/(1+s)$. Neutrality, $2\delta=[\mathrm{Pr}^{3+}]+[\mathrm{Ce}^{3+}]$, together with $s=\kappa r$ gives the first equation in (1). Solving (2) for $p$ gives the second.

As $r$ grows, $\delta$ grows, so $(2-\delta)/(\delta r^2)$ falls. The pressure thus decreases steadily, from $\infty$ at $r\to0$ to 0 at $r\to\infty$. Each $p$ belongs to one $r$, and therefore to one $\delta$. ∎

The parameter $r$ measures how strongly electrons are offered to the cations. Both elements respond to the same offer, but cerium does so with the small factor $\kappa$.

The counting was tested by summing $W$ over all $m$ and over $n$ up to $N/4$ for a finite lattice, with $x=0.1$, $K_{Pr}=10^{-3}$, $K_{Ce}=10^{-9}$ and five values of $r$ from 0.3 to 100. With 10 000 formula units, the largest deviation of $\delta$ from (1) was 0.11 % of the value from (1). The summed error was 4.00 times larger with 2500 units, as expected for a finite-size error proportional to $1/N$.

## Lemma 2: the isotherm with praseodymium alone

**Lemma 2.** Let $K_{Ce}=0$, $y=2\delta/x$, $p_c=16K_{Pr}^2/x^2$ and $u=\sqrt{p/p_c}$. Then

$$4\delta^3\sqrt p=K_{Pr}(x-2\delta)^2(2-\delta), \tag{3}$$

$$u\,y^3=(1-y)^2\left(1-\frac{xy}{4}\right). \tag{4}$$

*Proof.* Now $[\mathrm{Pr}^{3+}]=2\delta$ and $[\mathrm{Pr}^{4+}]=x-2\delta$, so $r=2\delta/(x-2\delta)$. Inserting this in (2) and multiplying out gives (3).

Put $\delta=xy/2$. The left side of (3) becomes $x^3y^3\sqrt p/2$. The right side becomes $2K_{Pr}x^2(1-y)^2(1-xy/4)$. Dividing both by $2K_{Pr}x^2$ leaves $y^3\,x\sqrt p/(4K_{Pr})$ on the left. Because $\sqrt{p_c}=4K_{Pr}/x$, the factor multiplying $y^3$ is $u$. ∎

The variable $y$ is the fraction of praseodymium that has been reduced. For small $x$ the last bracket in (4) is close to one, and compositions and temperatures then share one curve, $uy^3=(1-y)^2$.

**Proof of part (b).** For $y\ll1$ the right side of (4) tends to one, so $y\simeq u^{-1/3}$ and

$$\delta\simeq\frac x2\left(\frac{4K_{Pr}}{x\sqrt p}\right)^{1/3}=\left(\frac{K_{Pr}x^2}{2}\right)^{1/3}p^{-1/6}. \tag{5}$$

∎

The exponent can be read from the reaction. Three defects are formed for each half molecule of oxygen, and their concentrations are locked together, so $\delta^3\propto p^{-1/2}$.

For the first correction, drop the small term $xy/4$ and write $y=u^{-1/3}(1-y)^{2/3}$. Expanding the last factor as $1-2y/3$ and using $y\simeq u^{-1/3}$ inside it gives

$$y\simeq u^{-1/3}\left(1-\tfrac23u^{-1/3}\right). \tag{6}$$

The correction is negative because the supply of Pr⁴⁺ is being used up.

**Saturation for $K_{Ce}=0$.** When $p\to0$ the left side of (4) vanishes, so $y\to1$ and $\delta\to x/2$. Setting $y=1$ everywhere except in $(1-y)$ gives

$$1-y\simeq\sqrt{\frac{u}{1-x/4}}\propto p^{1/4}. \tag{7}$$

The remaining Pr⁴⁺ thus disappears as the fourth root of the pressure. The approach to saturation is slow.

**Half reduction.** At $r=1$ we have $\delta=x/4$, and (1) gives

$$p_{1/2}=\left[\frac{K_{Pr}(2-x/4)}{x/4}\right]^2=K_{Pr}^2\left(\frac8x-1\right)^2 ,$$

which is close to $4p_c$ for small $x$. The pressure $p_c$ itself is where law (5) would reach $x/2$ if continued. The true reduced fraction there solves $y^3=(1-y)^2$ for small $x$, which gives $y=0.57$.

## Lemma 3: the local slope

**Lemma 3.** Let

$$D=\frac{d\delta}{d\ln r}=\frac12\left[\frac{xr}{(1+r)^2}+\frac{(1-x)\kappa r}{(1+\kappa r)^2}\right],\qquad f=\frac D\delta .$$

Then

$$\frac{d\ln\delta}{d\ln p}=-\frac{f}{4+4f/(2-\delta)}, \tag{8}$$

and the magnitude of this slope is below $1/6$ at every pressure.

*Proof.* The logarithm of (1) is $\ln p=2\ln K_{Pr}+2\ln(2-\delta)-2\ln\delta-4\ln r$. Its derivative is

$$\frac{d\ln p}{d\ln r}=-\frac{2D}{2-\delta}-\frac{2D}{\delta}-4=-4-\frac{4D}{\delta(2-\delta)} .$$

Dividing $d\ln\delta/d\ln r=f$ by this expression gives (8).

In $D$, each term of $\delta$ is multiplied by $1/(1+r)$ or $1/(1+\kappa r)$. Neither factor exceeds one, and the first is below one, so $f<1$. The magnitude in (8) increases with $f$ at fixed $\delta$, so it is below $1/[4+4/(2-\delta)]$. Since $2-\delta<2$, this is less than $1/6$. ∎

The minus one-sixth power is therefore a limiting slope of the ideal model. An equilibrium isotherm steeper than this shows that at least one of the assumptions has failed.

## Proof of part (c): the plateau

The case $K_{Ce}=0$ was settled above. For $K_{Ce}>0$, consider the region where praseodymium is almost fully reduced, $r\gg1$, and cerium hardly at all, $\kappa r\ll1$. To leading order

$$2\delta\simeq x-\frac xr+(1-x)\kappa r,\qquad 2D\simeq\frac xr+(1-x)\kappa r .$$

The term $x/r$ is the remaining Pr⁴⁺, and the last term is the Ce³⁺ already formed. Their product does not depend on $r$, so their sum is smallest when they are equal:

$$r_*=\sqrt{\frac{x}{(1-x)\kappa}} .$$

There the two terms cancel in $2\delta$, so $\delta\simeq x/2$, while $D\simeq\sqrt{x(1-x)\kappa}$. In (8), $f$ is small and the denominator is close to 4. The flattest slope on the plateau is therefore

$$-\frac{D}{4\delta}\simeq-\frac12\sqrt{\frac{(1-x)\kappa}{x}} . \tag{9}$$

The requirement $r_*\gg1$ is the same as $\kappa\ll x/(1-x)$. Since $\kappa r_*=\sqrt{\kappa x/(1-x)}$, the requirement $\kappa r_*\ll1$ is the same as $\kappa\ll(1-x)/x$. For $x<1/2$ the first condition is the stricter one. Because $r_*$ and $\kappa r_*$ depend on the square root of $\kappa$, the margin must be large. At $x=0.1$, a $\kappa$ ten times below $x/(1-x)$ leaves a flattest slope of about $-0.09$ where (9) gives $-0.16$, and a $\kappa$ a hundred times below gives $-0.041$ against $-0.050$. ∎

On the plateau $\delta$ is nearly constant, so (2) gives $r\propto p^{-1/4}$, and hence $[\mathrm{Ce}^{3+}]\simeq(1-x)\kappa r\propto p^{-1/4}$. Below the plateau, once the remaining Pr⁴⁺ is much less than the Ce³⁺, the excess $\delta-x/2$ follows nearly the same power while it remains small compared with $x/2$. Complete reduction of the dopant thus ends one supply of electron sites, and the host slowly opens another.

## Example: 10 % praseodymium at 873 K and 1073 K

The chosen parameters are rough typical values: reaction enthalpy 1.9 eV and entropy 1.1 meV/K for Pr, and 4.7 eV and 1.5 meV/K for Ce. At 873 K, $k_BT=0.07523$ eV and

$$K_{Pr}=\exp\left(-\frac{1.9-0.9603}{0.07523}\right)\simeq3.76\times10^{-6} .$$

The crossover pressure is $p_c=16K_{Pr}^2/x^2=2.26\times10^{-8}$ bar.

In air, $p=0.21$, so $u=\sqrt{0.21/(2.26\times10^{-8})}\simeq3.05\times10^3$ and $u^{-1/3}\simeq0.0690$. Law (5) gives $\delta=0.05\times0.0690=0.00345$. The correction factor in (6) is $1-0.046=0.954$, which brings this to 0.00329, in agreement with the full isotherm. With a lattice parameter of 0.541 nm and four formula units per cell, this is $8.3\times10^{19}$ vacancies per cm³. The local slope is $-0.159$.

The slope lies within 5 % of $-1/6$ above 0.12 bar at 873 K. At 1073 K the same criterion requires about 1400 bar, a formal figure because the gas is no longer ideal there. In both cases the threshold is about $5\times10^6\,p_c$. It moves so far because $p_c$ varies as $K_{Pr}^2$, and $K_{Pr}$ rises about 110-fold over these 200 K. In air at 1073 K the model has 27 % of the praseodymium already reduced, $\delta=0.0134$ and a slope of $-0.134$. For this composition and these parameters, the minus one-sixth regime is a feature of the lower temperature.

Half reduction occurs at $8.8\times10^{-8}$ bar ($6.6\times10^{-5}$ Torr) at 873 K and at $1.1\times10^{-3}$ bar (0.81 Torr) at 1073 K. The slow approach to saturation can be checked at 1073 K and $10^{-9}$ bar. Here $u=\sqrt{10^{-9}/(2.78\times10^{-4})}=1.90\times10^{-3}$, and (7) predicts a remaining Pr⁴⁺ share of $\sqrt{0.00190/0.975}=0.044$. The full isotherm gives $1-0.9586=0.041$. The difference comes mainly from the factor $y^{3/2}\simeq0.94$ that (7) sets to one.

At 1073 K, $\kappa=2.71\times10^{-6}$, and (9) gives a flattest plateau slope of $-\tfrac12\sqrt{9\times2.71\times10^{-6}}=-0.0025$. The vacancy content stays within 1 % of $x/2$ from $4.3\times10^{-15}$ to $5.9\times10^{-12}$ bar, about three decades. At 873 K the corresponding window runs from $6.7\times10^{-25}$ to $2.3\times10^{-16}$ bar, more than eight decades. The 1073 K window lies in the ultra-high-vacuum range, but most of the 873 K window is not reached by vacuum pumping: at its lower end, an ideal gas would hold only about six oxygen molecules per cubic metre. These values are to be read as oxygen activities. Near the lower end of the 873 K window, a mixture of hydrogen and water vapour in comparable amounts can set them. Near the upper end, the same mixture would have to be steam with less than one part in ten thousand of hydrogen, which holds the activity poorly. Below the plateau at 1073 K, the excess over $x/2$ grows from 0.00148 at $10^{-16}$ bar to 0.00463 at $10^{-18}$ bar. That is a factor of 3.1, where the fourth-root law gives $100^{1/4}=3.2$.

## Remark 1: fixed acceptors

Suppose a fraction $a$ of the cations are impurities of fixed charge $3+$, replacing cerium. Neutrality becomes $2\delta=a+m$, where $m=[\mathrm{Pr}^{3+}]$ and cerium reduction is neglected. At high pressure $m\to0$ and $\delta$ levels off at $a/2$. The power law therefore needs the window $a\ll2\delta\ll x$.

Relation (8) still holds, since $a$ is constant. Because $1/(1+r)=1-m/x$, we have $2D=m(1-m/x)$ and

$$f=\frac{m(1-m/x)}{a+m} .$$

Setting $df/dm=0$ gives $(1-2m/x)(a+m)=m(1-m/x)$. Multiplying out and collecting terms yields $m^2+2am-ax=0$, so $m=-a+\sqrt{a^2+ax}$.

For an assumed $a=0.001$ this is $m=0.0090$. Then $f\simeq0.82$, and the steepest slope is $-0.82/(4+1.64)=-0.145$. At 873 K it occurs near 0.023 bar. An impurity level of one part in a thousand is thus enough to keep this sample from showing a slope of $-1/6$ at any pressure on the praseodymium branch. In air it raises $\delta$ from 0.00329 to 0.00364, or 11 %.

## Remark 2: binding between vacancies and Pr³⁺

Opposite charges attract, and assumption 3 ignores this. Let a vacancy bind at most one Pr³⁺ on its four nearest cation sites with energy $E_b$. If $v$ and $P$ are the concentrations of free vacancies and free Pr³⁺, the pair concentration for dilute defects is

$$q=4BvP,\qquad B=e^{E_b/k_BT} .$$

A pair has charge $+1$, so neutrality reads $2v+q=P$, which gives $v=P/(2+4BP)$. The total is $\delta=v+q$, and all the Pr³⁺ together amounts to $P+q=2\delta$. The mass-action law now contains the free defects:

$$P^2v\sqrt p=K_{Pr}(x-2\delta)^2(2-\delta) . \tag{10}$$

If $4BP\ll1$, pairs are rare and the power $-1/6$ returns for $\delta\ll x/2$. If $4BP\gg1$, then $v\simeq1/(4B)$ is constant and $\delta\simeq q\simeq P$. For $\delta\ll x/2$, (10) then gives $\delta^2\propto p^{-1/2}$, so the power is $-1/4$. Solving the pair equations numerically in these two limits gave slopes of $-0.1667$ and $-0.2495$. Saturation survives: as $p\to0$ the left side of (10) vanishes, since $P$ and $v$ are bounded, and this forces $\delta\to x/2$.

In air at 873 K, an assumed binding of 0.2 eV raises $\delta$ to 0.0040, which is about 20 % above the ideal value, and steepens the slope to about $-0.18$. A larger scale is the screened Coulomb energy at the contact distance of 0.234 nm. With a relative permittivity of 25 it is 0.49 eV, and $\delta$ becomes 0.015, about 4.5 times the ideal value. The slope is then $-0.175$ and not $-0.25$, because 30 % of the praseodymium is already reduced. Keeping the factor $(x-2\delta)^2$ in the strong-pairing limit gives $\delta/(x-2\delta)\propto p^{-1/4}$, hence a slope of $-\tfrac14(1-y)\simeq-0.175$.

## Remark 3: the model and the real oxide

Ceria with about 10 % praseodymium is a real mixed conductor, studied as an electrode and oxygen-exchange material at temperatures like those used here. The enthalpies and entropies above are meant to lie in its regime, but they are rough, and the computed $\delta$ is not a prediction for a particular sample. One assumption open to doubt is the absence of interactions, and these need not act as pairing does. A Pr reduction enthalpy that rises with $\delta$ lowers and flattens the isotherm. An assumed rise of 4.6 eV per unit of $\delta$ gives $\delta=0.0031$ and a slope of $-0.150$ in air at 873 K, and it lowers the half-reduction pressure about 20-fold. Such a term can mimic acceptors or offset pairing. The two pairing estimates move $\delta$ in air at 873 K by factors of 1.2 and 4.5 when $K_{Pr}$ is held fixed. The larger one applies a bulk permittivity at atomic distance and allows only one partner per vacancy. In the same dilute mass-action counting, a second partner bound equally strongly would raise $\delta$ to about 0.037, roughly three quarters of $x/2$ (nearer 0.033 if the Pr ions are held on random fixed sites, where about a quarter of them share no oxygen site with another Pr), so the factor 4.5 shows that strong binding matters, but not how large its effect is.

If $K_{Pr}$ is instead fitted to measured vacancy contents, it absorbs part of the binding and becomes an effective constant. At a single composition and temperature, the height of the isotherm then no longer tests the assumption of no interactions, but its shape still can where the range of pressures includes weak reduction, provided the acceptor content is known, because acceptors flatten the curve that pairing steepens. Between $10^{-5}$ and 1 bar, the ideal isotherm with a refitted $K_{Pr}$ misses the paired one by up to 15 to 17 % at 873 K, but by only about 2 % at 1073 K with 0.49 eV binding, where much of the praseodymium is already reduced. A comparison of compositions can help too, if $K_{Pr}$ does not itself change with $x$: at weak reduction and fixed pressure, (5) gives $\delta\propto x^{2/3}$, while the strong-pairing limit of (10) gives $\delta\propto x$. In these models, acceptors flatten the high-pressure branch and pairing can steepen it beyond $-1/6$, while the plateau at $x/2$ counts the praseodymium that can be reduced, provided $a\ll x$ and cerium reduction sets in late enough. The isotherm tables for both temperatures are in the numerical output.

## Numbers as computed

```
Pr fraction x = 0.10; full-reduction value x/2 = 0.050
Pr reaction: enthalpy 1.9 eV, entropy 1.1 meV/K
Ce reaction: enthalpy 4.7 eV, entropy 1.5 meV/K
lattice sum: worst relative error, 10000 cells = 1.1e-03
lattice sum: error ratio, 2500 to 10000 cells = 4.00
lattice sum: delta in air, 1073 K = 0.01341
--- T = 873 K: K_Pr = 3.760e-06, K_Ce = 2.672e-20, kappa = 8.43e-08
p (bar) | delta | slope | Pr3+ share of Pr | Ce3+ per formula unit
1.00e+00 | 0.00257 | -0.1608 | 0.0513 | 4.10e-09
2.10e-01 | 0.00329 | -0.1591 | 0.0659 | 5.35e-09
1.00e-03 | 0.00753 | -0.1489 | 0.1506 | 1.35e-08
1.00e-06 | 0.01919 | -0.1175 | 0.3838 | 4.73e-08
1.00e-09 | 0.03592 | -0.0616 | 0.7183 | 1.93e-07
1.00e-14 | 0.04875 | -0.0062 | 0.9749 | 2.94e-06
1.00e-20 | 0.05000 | -0.0004 | 0.9992 | 9.19e-05
1.00e-26 | 0.05143 | -0.0068 | 1.0000 | 2.85e-03
crossover pressure p_c = 2.262e-08 bar
half-reduction pressure = 8.822e-08 bar = 6.617e-05 Torr
slope within 5 % of -1/6 above p = 1.159e-01 bar
flattest point: p = 1.24e-20 bar, slope = -4.35e-04
delta within 1 % of x/2: p from 6.74e-25 to 2.35e-16 bar
--- T = 1073 K: K_Pr = 4.165e-04, K_Ce = 3.049e-15, kappa = 2.71e-06
p (bar) | delta | slope | Pr3+ share of Pr | Ce3+ per formula unit
1.00e+00 | 0.01083 | -0.1405 | 0.2166 | 6.73e-07
2.10e-01 | 0.01342 | -0.1337 | 0.2684 | 8.93e-07
1.00e-03 | 0.02520 | -0.0991 | 0.5040 | 2.47e-06
1.00e-06 | 0.04086 | -0.0418 | 0.8171 | 1.09e-05
1.00e-09 | 0.04796 | -0.0103 | 0.9586 | 5.64e-05
1.00e-13 | 0.05006 | -0.0025 | 0.9956 | 5.51e-04
1.00e-16 | 0.05148 | -0.0075 | 0.9992 | 3.05e-03
1.00e-18 | 0.05463 | -0.0202 | 0.9997 | 9.28e-03
crossover pressure p_c = 2.776e-04 bar
half-reduction pressure = 1.083e-03 bar = 8.121e-01 Torr
slope within 5 % of -1/6 above p = 1.423e+03 bar
flattest point: p = 1.56e-13 bar, slope = -2.44e-03
delta within 1 % of x/2: p from 4.33e-15 to 5.87e-12 bar
reduced content y at p_c: reduced law 0.5698, full at 1073 K 0.5684
--- air at 873 K
delta: full 0.00329, -1/6 law 0.00345, corrected law 0.00329
vacancy density (lattice parameter 0.541 nm) = 8.32e+19 cm^-3
acceptors a = 0.001: delta = 0.00364, slope = -0.1439
acceptors: steepest slope = -0.1452 at p = 2.34e-02 bar, [Pr3+] = 0.0090
contact distance = 0.2343 nm, relative permittivity = 25
pairing, assumed 0.200 eV: delta = 0.00403, slope = -0.1843
pairing, contact Coulomb 0.492 eV: delta = 0.01489, slope = -0.1750
slope tests: strong pairing -0.2495, dilute pairing -0.1667
```
